**Logarithmic decay of the capture rate of an isolated disk**

The program tests the law $k(t)=4\pi D[1/L-\zeta(2)/L^3-2\zeta(3)/L^4+\dots]$ with $L=\ln(4Dt/a^2)-\gamma$. Here $k$ is the inward flux divided by the initial density, $D$ the diffusion constant, $a$ the disk radius and $\gamma$ Euler's constant. It asserts that a finite-difference solution of the diffusion equation agrees with the integral formula for $k$; the largest relative difference printed is $1.0\times10^{-5}$. Further assertions cover the Laplace transform, the captured amount, the logarithmic inner profile, the reservoir case and the contrasting laws in one and three dimensions. The renewal identity and the bound $k\le k_{\rm tot}<1/G$ are asserted at selected times, where $k_{\rm tot}$ includes absorption from inside the disk and $G$ is the time integral of the return density. The series coefficients are checked at extremely long reduced times. For the model parameters the output shows $k$ falling from $2.17\times10^7$ Å$^2$/s at 1 ms to $6.50\times10^6$ Å$^2$/s at 1000 s. A rate frozen at its 1 ms value overestimates the capture by 1 s by a factor of 1.97.

## Numerical verification

```python
"""Result under test: an isolated absorbing disk in the plane has no steady
diffusion-limited rate constant.  With k(t) = inward flux / initial density,
    k(t) = 4 pi D [1/L - zeta(2)/L^3 - 2 zeta(3)/L^4 + ...],
    L = ln(4 D t / a^2) - gamma,
and k(t) <= 1/G(t), where G is the time integral of the return density.
Symbols: D diffusion constant, a disk radius, tau = D t / a^2 (reduced time),
gamma Euler's constant, S survival probability.  Reduced units have D = a = 1.
"""
import numpy as np
from scipy import constants, special
from scipy.integrate import quad, simpson, solve_ivp
from scipy.optimize import brentq

pi, gamma = np.pi, np.euler_gamma
zeta2, zeta3 = special.zeta(2), special.zeta(3)

# Exact rate: integral over y = ln u, with the far lower tail done analytically
y_low, y_high, y_step = -250.0, 17.0, 0.01
y = np.linspace(y_low, y_high, int(round((y_high - y_low) / y_step)) + 1)
u = np.exp(y)
u_squared = u**2
weight = (8 / pi) * (y[1] - y[0]) / (special.j0(u)**2 + special.y0(u)**2)
weight[0] *= 0.5
weight[-1] *= 0.5
tail = (8 / pi) * (pi / 2) * (
    pi / 2 + np.arctan(2 / pi * (y_low + gamma - np.log(2))))


def rate(tau):
    """Exact k/D for the region outside the disk."""
    return weight @ np.exp(-tau * u_squared) + tail


def captured_area(tau):
    """Time integral of the rate, in units of a^2."""
    return weight @ (-np.expm1(-tau * u_squared) / u_squared) + tail * tau


def log_term(tau):
    return np.log(4 * tau) - gamma


def series_rate(tau):
    L = log_term(tau)
    return 4 * pi * (1 / L - zeta2 / L**3 - 2 * zeta3 / L**4)


def local_exponent(tau):
    h = 0.01
    return -(np.log(rate(tau * np.exp(h)))
             - np.log(rate(tau * np.exp(-h)))) / (2 * h)


def solve_diffusion(dim, r_out, times, cells=1000):
    """Finite differences in x = ln r; S = 0 at r = 1 and S = 1 at r_out."""
    x = np.linspace(0, np.log(r_out), cells + 1)
    dx = x[1]
    scale = np.exp(-2 * x[1:-1])

    def derivative(t, inner):
        full = np.concatenate(([0.0], inner, [1.0]))
        second = (full[2:] - 2 * full[1:-1] + full[:-2]) / dx**2
        first = (full[2:] - full[:-2]) / (2 * dx)
        return scale * (second + (dim - 2) * first)

    run = solve_ivp(derivative, (0, times[-1]), np.ones(cells - 1),
                    method="LSODA", t_eval=times, lband=1, uband=1,
                    rtol=1e-8, atol=1e-12)
    assert run.success
    slope = (4 * run.y[0] - run.y[1]) / (2 * dx)
    return slope, x[1:-1], run.y


# Diffusion equation against the exact rate, and the inner logarithmic profile
times = np.array([1.0, 1e2, 1e4, 1e6])
slope2, x_grid, survival = solve_diffusion(2, 2e4, times)
flux2 = 2 * pi * slope2
exact2 = np.array([rate(t) for t in times])
pde_error = np.max(np.abs(flux2 / exact2 - 1))
assert pde_error < 2e-3
survival_10 = np.interp(np.log(10), x_grid, survival[:, -1])
profile_ratio = survival_10 / (exact2[-1] * np.log(10) / (2 * pi))
assert abs(profile_ratio - 1) < 2e-3

# The line (one side) and three-dimensional space behave differently
times13 = np.array([1e2, 1e4])
slope1 = solve_diffusion(1, 4e3, times13)[0]
assert np.allclose(slope1, 1 / np.sqrt(pi * times13), rtol=2e-3)
slope3 = solve_diffusion(3, 4e3, times13)[0]
assert np.allclose(slope3, 1 + 1 / np.sqrt(pi * times13), rtol=2e-3)

# A reservoir at finite radius does give a steady rate
slope_b = solve_diffusion(2, 20.0, np.array([1e4]))[0][0]
assert abs(slope_b * np.log(20) - 1) < 1e-3

# Laplace transform and captured area by quadrature over ln(tau)
s = 0.05
log_t = np.linspace(-27, np.log(60 / s), 1501)
values = np.array([rate(t) * t * np.exp(-s * t) for t in np.exp(log_t)])
q = np.sqrt(s)
transform = 2 * pi * q * special.k1(q) / (s * special.k0(q))
assert abs(simpson(values, x=log_t) / transform - 1) < 1e-5
log_t = np.linspace(-27, np.log(1e5), 1501)
values = np.array([rate(t) * t for t in np.exp(log_t)])
assert abs(simpson(values, x=log_t) / captured_area(1e5) - 1) < 1e-5


# Return density of free diffusion, averaged over the rim
def return_density(t):
    return special.i0e(1 / (2 * t)) / (4 * pi * t)


for t in (0.3, 4.0):
    average = quad(lambda p: np.exp(-np.sin(p / 2)**2 / t)
                   / (4 * pi * t), 0, pi)[0] / pi
    assert abs(average / return_density(t) - 1) < 1e-8

bessel_zeros = special.jn_zeros(0, 1000)


def total_rate(t):
    """Rate when the disk interior is filled as well."""
    return rate(t) + 4 * pi * np.sum(np.exp(-bessel_zeros**2 * t))


renewal = []
for t, nodes in ((2.0, 40), (50.0, 80)):
    z, w = np.polynomial.legendre.leggauss(nodes)
    angle = pi / 4 * (z + 1)
    early, late = t * np.sin(angle)**2, t * np.cos(angle)**2
    k_values = np.array([total_rate(e) for e in early])
    jacobian = 2 * t * np.sin(angle) * np.cos(angle)
    renewal.append(pi / 4 * np.sum(
        w * k_values * return_density(late) * jacobian))
assert np.allclose(renewal, 1, atol=1e-4)


def return_integral(t):
    grid = np.linspace(np.log(1e-15), np.log(t), 4001)
    return simpson(return_density(np.exp(grid)) * np.exp(grid), x=grid)


# Recurrence bound, and growth of the return integral
for t in (0.1, 1.0, 1e2, 1e5, 1e8):
    assert rate(t) <= total_rate(t) < 1 / return_integral(t)
assert abs(4 * pi * return_integral(1e6) - log_term(1e6)) < 1e-5
# In three dimensions the return integral is finite (integrated over ln t)
return_3d = quad(lambda v: (4 * pi)**-1.5 * np.exp(v / 2)
                 * -np.expm1(-np.exp(-v)), -60, 60, limit=300)[0]
assert abs(4 * pi * return_3d - 1) < 1e-6

# Series coefficients at extremely long times; local exponent
for t in (1e40, 1e60):
    L = log_term(t)
    coefficient = (rate(t) / (4 * pi) - 1 / L) * L**3
    assert abs(coefficient + zeta2 + 2 * zeta3 / L) < 2e-3
assert abs(local_exponent(1e9) * log_term(1e9) - 1) < 0.02

# Worked example with round model parameters
D, a, density = 1e7, 10.0, 1e-6      # angstrom^2/s, angstrom, angstrom^-2
print(f"D = {D:.3e} angstrom^2/s, a = {a:.1f} angstrom")
print(f"initial density c0 = {density:.1e} angstrom^-2")
print(f"time unit a^2/D = {a*a/D:.2e} s")
for t in (1e-3, 1.0, 1e3):
    tau = D * t / a**2
    L = log_term(tau)
    k = D * rate(tau)
    R = 2 * np.exp(-gamma / 2) * np.sqrt(D * t)
    print(f"t = {t:.0e} s: Dt/a^2 = {tau:.1e}, L = {L:.3f}")
    print(f"  exact k = {k:.4e} angstrom^2/s")
    print(f"  leading law 4 pi D/L = {4*pi*D/L:.4e} angstrom^2/s")
    print(f"  three-term series = {D*series_rate(tau):.4e} angstrom^2/s")
    print(f"  4 pi D/ln(Dt/a^2) = {4*pi*D/np.log(tau):.4e} angstrom^2/s")
    print(f"  local exponent = {local_exponent(tau):.4f}, 1/L = {1/L:.4f}")
    print(f"  growing radius R = {R:.4e} angstrom")
    if t >= 1:
        print(f"  survival from 100 angstrom = "
              f"{rate(tau)*np.log(100/a)/(2*pi):.4f}")

tau_ms, tau_s = D * 1e-3 / a**2, D / a**2
half_log = brentq(lambda v: rate(np.exp(v)) - rate(tau_s) / 2,
                  np.log(tau_s), 60)
print(f"k is half its 1 s value at t = {np.exp(half_log)*a*a/D:.3e} s")
true_count = density * a**2 * captured_area(tau_s)
frozen_count = density * D * rate(tau_ms) * 1.0
print(f"captured by 1 s, exact = {true_count:.3f} particles")
print(f"captured by 1 s, k frozen at 1 ms = {frozen_count:.3f} particles")
print(f"overestimate factor = {frozen_count/true_count:.3f}")
for b in (1e3, 1e5, 1e7):
    print(f"reservoir at b = {b:.0e} angstrom: steady k = "
          f"{2*pi*D/np.log(b/a):.4e} angstrom^2/s")
bohr = constants.physical_constants["Bohr radius"][0]
time_au = constants.physical_constants["atomic unit of time"][0]
k_au = D * rate(tau_s) * constants.angstrom**2 / bohr**2 * time_au
print(f"exact k at 1 s = {k_au:.4e} atomic units")
print(f"largest relative difference, diffusion solver = {pde_error:.1e}")
print(f"renewal integrals at Dt/a^2 = 2, 50: {renewal[0]:.6f}, "
      f"{renewal[1]:.6f}")
for t in (1e2, 1e5, 1e8):
    print(f"k_tot*G at Dt/a^2 = {t:.0e}: "
          f"{total_rate(t)*return_integral(t):.4f}")
print(f"3D return integral times 4 pi D a = {4*pi*return_3d:.6f}")
print("all tests passed")
```

Printed output:

```
D = 1.000e+07 angstrom^2/s, a = 10.0 angstrom
initial density c0 = 1.0e-06 angstrom^-2
time unit a^2/D = 1.00e-05 s
t = 1e-03 s: Dt/a^2 = 1.0e+02, L = 5.414
  exact k = 2.1712e+07 angstrom^2/s
  leading law 4 pi D/L = 2.3210e+07 angstrom^2/s
  three-term series = 2.1556e+07 angstrom^2/s
  4 pi D/ln(Dt/a^2) = 2.7288e+07 angstrom^2/s
  local exponent = 0.1600, 1/L = 0.1847
  growing radius R = 1.4986e+02 angstrom
t = 1e+00 s: Dt/a^2 = 1.0e+05, L = 12.322
  exact k = 1.0076e+07 angstrom^2/s
  leading law 4 pi D/L = 1.0198e+07 angstrom^2/s
  three-term series = 1.0075e+07 angstrom^2/s
  4 pi D/ln(Dt/a^2) = 1.0915e+07 angstrom^2/s
  local exponent = 0.0791, 1/L = 0.0812
  growing radius R = 4.7390e+03 angstrom
  survival from 100 angstrom = 0.3693
t = 1e+03 s: Dt/a^2 = 1.0e+08, L = 19.230
  exact k = 6.5037e+06 angstrom^2/s
  leading law 4 pi D/L = 6.5349e+06 angstrom^2/s
  three-term series = 6.5036e+06 angstrom^2/s
  4 pi D/ln(Dt/a^2) = 6.8219e+06 angstrom^2/s
  local exponent = 0.0515, 1/L = 0.0520
  growing radius R = 1.4986e+05 angstrom
  survival from 100 angstrom = 0.2383
k is half its 1 s value at t = 2.824e+05 s
captured by 1 s, exact = 11.040 particles
captured by 1 s, k frozen at 1 ms = 21.712 particles
overestimate factor = 1.967
reservoir at b = 1e+03 angstrom: steady k = 1.3644e+07 angstrom^2/s
reservoir at b = 1e+05 angstrom: steady k = 6.8219e+06 angstrom^2/s
reservoir at b = 1e+07 angstrom: steady k = 4.5479e+06 angstrom^2/s
exact k at 1 s = 8.7037e-10 atomic units
largest relative difference, diffusion solver = 1.0e-05
renewal integrals at Dt/a^2 = 2, 50: 1.000000, 1.000000
k_tot*G at Dt/a^2 = 1e+02: 0.9363
k_tot*G at Dt/a^2 = 1e+05: 0.9880
k_tot*G at Dt/a^2 = 1e+08: 0.9952
3D return integral times 4 pi D a = 1.000000
all tests passed
```
